# Zero-Temperature Fano Factors of a Single Channel: verification in Python

```python
"""Zero-temperature shot noise of one spin-resolved channel.

Result under test: F = S/(2 e I) = 1 - T, so T = 0.1, 0.9 give F = 0.9, 0.1.
  T : transmission probability      I : mean current
  S : one-sided zero-frequency noise = 2 d Var(Q)/dt, Q = transferred charge
  F : Fano factor = (d Var N/dt) / (d <N>/dt), N = transferred electrons
Independent road: exact evolution of a many-electron state on a lattice.
Lattice units: hopping energy = 1, hbar = 1; band energy E = -2 cos k.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad

SITES = 300                         # sites in each lead
TIMES = np.linspace(30.0, 110.0, 17)


def scattering_matrix(energy, link, onsite):
    """Match plane waves at a junction with site energies -onsite, +onsite."""
    z = np.exp(1j * np.arccos(-energy / 2))
    left, right = -onsite - energy, onsite - energy
    outgoing = np.array([[left - z, -link * z],
                         [-link, right * z - z**2]])
    incoming = np.array([[left - 1 / z, -link / z],
                         [-link, right / z - 1 / z**2]])
    return -np.linalg.solve(outgoing, incoming)


def transmission(energy, link, onsite):
    return abs(scattering_matrix(energy, link, onsite)[1, 0])**2


def chain(size):
    return -np.eye(size, k=1) - np.eye(size, k=-1)


def lattice_rates(link, onsite, filled_left, filled_right):
    """Growth rates of mean and variance of the electron number on the right."""
    n = SITES
    _, lead_orbitals = np.linalg.eigh(chain(n))
    occupied = np.zeros((2 * n, filled_left + filled_right))
    occupied[:n, :filled_left] = lead_orbitals[:, :filled_left]
    occupied[n:, filled_left:] = lead_orbitals[:, :filled_right]
    hamiltonian = chain(2 * n)
    hamiltonian[n - 1, n] = hamiltonian[n, n - 1] = -link
    hamiltonian[n - 1, n - 1] = -onsite
    hamiltonian[n, n] = onsite
    energies, modes = np.linalg.eigh(hamiltonian)
    weights = modes.T @ occupied
    means, variances = [], []
    for time in TIMES:
        right = (modes[n:] * np.exp(-1j * energies * time)) @ weights
        overlap = right.conj().T @ right
        mean = np.trace(overlap).real
        means.append(mean - filled_right)
        # Determinantal state: Var N = Tr G - Tr G^2.
        variances.append(mean - np.sum(abs(overlap)**2))
    # Quantum fluctuations add a logarithm; a finite lead turns ln(t)
    # into ln(sin(pi t / period)), period = round trip at the Fermi velocity.
    fermi_k = np.pi * (filled_left + 0.5) / (n + 1)
    period = 2 * (n + 1) / (2 * np.sin(fermi_k))
    log_term = np.log(np.sin(np.pi * TIMES / period))
    basis = np.column_stack([TIMES, log_term, np.ones_like(TIMES)])
    mean_rate = np.polyfit(TIMES, means, 1)[0]
    variance_rate = np.linalg.lstsq(basis, np.array(variances), rcond=None)[0][0]
    return mean_rate, variance_rate


# Filling of the leads: the Fermi energy lies midway between levels in k.
filled_left = 231
filled_right = SITES - filled_left
mu_left = -2 * np.cos(np.pi * (filled_left + 0.5) / (SITES + 1))
mu_right = -2 * np.cos(np.pi * (filled_right + 0.5) / (SITES + 1))
window = mu_left - mu_right

e, h = constants.e, constants.h
bias = 1.0e-3
print(f"Bias voltage: {bias * 1e3:.3f} mV")
print(f"Attempt rate eV/h: {e * bias / h:.4e} 1/s")
print(f"Conductance quantum per spin e^2/h: {e**2 / h * 1e6:.4f} microsiemens")
print(f"Lattice sites per lead: {SITES}")
print(f"Lattice electrons left, right: {filled_left}, {filled_right}")
print(f"Lattice bias window: {window:.5f} hopping energies")
print(f"Fit times: {TIMES[0]:.0f} to {TIMES[-1]:.0f} hbar/hopping")

noise_values, current_values = [], []
for T in (0.1, 0.9):
    link, onsite = np.sqrt(T), np.sqrt(1 - T)
    for energy in np.linspace(-1.8, 1.8, 13):
        s = scattering_matrix(energy, link, onsite)
        assert np.allclose(s.conj().T @ s, np.eye(2), atol=1e-11)
        assert abs(abs(s[1, 0])**2 - T) < 1e-11
        project_left = np.diag([1.0, 0.0])
        current_matrix = project_left - s.conj().T @ project_left @ s
        assert abs(current_matrix[0, 0] - T) < 1e-11
        assert abs(current_matrix[1, 1] + T) < 1e-11
        assert abs(abs(current_matrix[0, 1])**2 - T * (1 - T)) < 1e-11

    mean_rate, variance_rate = lattice_rates(
        link, onsite, filled_left, filled_right)
    lattice_fano = variance_rate / mean_rate
    fano = 1 - T
    current = e**2 / h * T * bias
    noise = 2 * e * (e**2 / h) * bias * T * (1 - T)
    noise_values.append(noise)
    current_values.append(current)
    _, zero_bias_rate = lattice_rates(link, onsite, SITES // 2, SITES // 2)

    print(f"--- Transmission T = {T:.1f}")
    print(f"Fano factor 1-T: {fano:.4f}")
    print(f"Lattice Fano factor: {lattice_fano:.4f}")
    print(f"Lattice mean rate: {mean_rate:.5f} hopping/hbar")
    print(f"Formula mean rate: {T * window / (2 * np.pi):.5f} hopping/hbar")
    print(f"Lattice variance rate: {variance_rate:.5f} hopping/hbar")
    print(f"Formula variance rate: "
          f"{T * (1 - T) * window / (2 * np.pi):.5f} hopping/hbar")
    print(f"Zero-bias variance rate: {zero_bias_rate:.1e} hopping/hbar")
    print(f"Current I: {current * 1e9:.4f} nA")
    print(f"Poisson noise 2eI: {2 * e * current:.4e} A^2/Hz")
    print(f"Actual noise S: {noise:.4e} A^2/Hz")

    # Tolerances cover transients and finite-time fitting of the growth rates.
    assert abs(mean_rate / (T * window / (2 * np.pi)) - 1) < 0.005
    assert abs(lattice_fano - fano) < 0.005
    assert abs(zero_bias_rate) < 1e-3

print(f"Current ratio, T=0.9 to T=0.1: "
      f"{current_values[1] / current_values[0]:.4f}")
print(f"Noise ratio, T=0.9 to T=0.1: {noise_values[1] / noise_values[0]:.4f}")

# An ordinary weak link has an energy-dependent transmission.
weak_link = 0.5
mean_integral = quad(lambda E: transmission(E, weak_link, 0.0),
                     mu_right, mu_left)[0]
noise_integral = quad(lambda E: transmission(E, weak_link, 0.0)
                      * (1 - transmission(E, weak_link, 0.0)),
                      mu_right, mu_left)[0]
mean_rate, variance_rate = lattice_rates(
    weak_link, 0.0, filled_left, filled_right)
print("--- Weak link with energy-dependent transmission")
print(f"Link strength: {weak_link:.2f} hopping energies")
print(f"Transmission at band centre: {transmission(0.0, weak_link, 0.0):.4f}")
print(f"Transmission at window edge: "
      f"{transmission(mu_left, weak_link, 0.0):.4f}")
print(f"Fano factor from energy integrals: {noise_integral / mean_integral:.4f}")
print(f"Lattice Fano factor: {variance_rate / mean_rate:.4f}")
assert abs(mean_rate / (mean_integral / (2 * np.pi)) - 1) < 0.005
assert abs(variance_rate / mean_rate - noise_integral / mean_integral) < 0.005

print("tests ok")
```

Output:

```
Bias voltage: 1.000 mV
Attempt rate eV/h: 2.4180e+11 1/s
Conductance quantum per spin e^2/h: 38.7405 microsiemens
Lattice sites per lead: 300
Lattice electrons left, right: 231, 69
Lattice bias window: 2.99298 hopping energies
Fit times: 30 to 110 hbar/hopping
--- Transmission T = 0.1
Fano factor 1-T: 0.9000
Lattice Fano factor: 0.9001
Lattice mean rate: 0.04763 hopping/hbar
Formula mean rate: 0.04763 hopping/hbar
Lattice variance rate: 0.04288 hopping/hbar
Formula variance rate: 0.04287 hopping/hbar
Zero-bias variance rate: 2.4e-06 hopping/hbar
Current I: 3.8740 nA
Poisson noise 2eI: 1.2414e-27 A^2/Hz
Actual noise S: 1.1172e-27 A^2/Hz
--- Transmission T = 0.9
Fano factor 1-T: 0.1000
Lattice Fano factor: 0.1001
Lattice mean rate: 0.42870 hopping/hbar
Formula mean rate: 0.42871 hopping/hbar
Lattice variance rate: 0.04293 hopping/hbar
Formula variance rate: 0.04287 hopping/hbar
Zero-bias variance rate: 2.1e-05 hopping/hbar
Current I: 34.8664 nA
Poisson noise 2eI: 1.1172e-26 A^2/Hz
Actual noise S: 1.1172e-27 A^2/Hz
Current ratio, T=0.9 to T=0.1: 9.0000
Noise ratio, T=0.9 to T=0.1: 1.0000
--- Weak link with energy-dependent transmission
Link strength: 0.50 hopping energies
Transmission at band centre: 0.6400
Transmission at window edge: 0.4390
Fano factor from energy integrals: 0.4102
Lattice Fano factor: 0.4102
tests ok
```
